# Extrapolating the velocity of one-dimensional nonlinear growth, with a bias test

## Result

Let $H(t)$ be the mean height of an initially flat film whose growth belongs to the one-dimensional Kardar-Parisi-Zhang (KPZ) class. At late times its mean rate approaches the velocity $v_\infty$ as $v_\infty+a\,t^{-2/3}$. From records at $T$, $qT$ and $q^2T$, with $q>1$ and $r=q^{1/3}$, the straight-line extrapolation is

$$\hat v(T)=\frac{D_2-rD_1}{T(q-1)(q-r)},\qquad D_1=H(qT)-H(T),\quad D_2=H(q^2T)-H(qT). \tag{1}$$

A further term $Bt^p$ in $H$ biases it by

$$\delta\hat v=B\,g(p)\,T^{p-1},\qquad g(p)=\frac{(q^p-1)(q^p-r)}{(q-1)(q-r)}. \tag{2}$$

For flat polynuclear growth (PNG), in the units below, $v_\infty=2$ and

$$H=2t+\frac m2\tau+\frac c\tau+O(\tau^{-3}),\qquad \tau=(2t)^{1/3}, \tag{3}$$

with $m=-1.206534$ and $c=0.025529$. The leading bias is therefore positive and falls as $T^{-4/3}$. The estimate is asymptotically unbiased, but not unbiased at finite $T$.

## Deriving the estimator

Write $H=vt+At^{1/3}+C$, so that $a=A/3$. The secant rate between $t_1$ and $t_2$ is

$$\frac{H(t_2)-H(t_1)}{t_2-t_1}=v+a\,X,\qquad X=\frac{3(t_2^{1/3}-t_1^{1/3})}{t_2-t_1}.$$

Here $X$ is the mean of $t^{-2/3}$ over the interval. With this abscissa the finite interval causes no error in the $t^{1/3}$ term, and $C$ cancels. For the three records,

$$D_1=vT(q-1)+AT^{1/3}(r-1),\qquad D_2=qvT(q-1)+rAT^{1/3}(r-1).$$

Subtracting $rD_1$ from $D_2$ removes $A$ and leaves $vT(q-1)(q-r)$, which is (1). A term $Bt^p$ contributes $BT^p(q^p-1)$ to $D_1$ and $q^p$ times that to $D_2$, which gives (2).

## The reference model

PNG is a solvable member of the class. Nuclei appear at rate $I$ per length and time. Each starts a new layer whose two steps move apart at speed $V$, and steps that meet annihilate. Take $t_0$ as time unit, $Vt_0$ as length unit and one layer as height unit, with $I(Vt_0)t_0=2$. Then $t_0=\sqrt{2/(IV)}$, the step speed is 1 and the nucleation density is 2. For layer height $d$, a velocity of 2 means $2d/t_0=d\sqrt{2IV}$.

**From nuclei to arcs.** A nucleus at $(x,s)$ raises the surface by one above the height beneath it, throughout $|x'-x|\le t'-s$. Hence $h(0,t)$ is the length of the longest chain of nuclei, each in the backward cone of the next and the last in that of $(0,t)$. The cone of $(x,s)$ cuts the arc $[\alpha,\beta]=[x-s,x+s]$ from the base, and one nucleus precedes another when its arc is nested inside. Since $dx\,ds=\tfrac12d\alpha\,d\beta$, arcs have density 1 on $-t<\alpha<\beta<t$. Their number is Poisson with mean $(2t)^2/2=2t^2$.

Given $n$ arcs, all $(2n-1)!!$ matchings of the $2n$ ends are equally likely. If $M_n$ of them have nesting depth at most $l$, then, because $(2n)!=2^nn!(2n-1)!!$,

$$P(h\le l)=e^{-2t^2}\sum_n M_n\frac{(2t)^{2n}}{(2n)!}.$$

**From arcs to walks.** Scan the ends from right to left. At a right end, insert the label of its left partner into a Young tableau by Robinson-Schensted insertion. At a left end, delete its label, which is then the largest and sits in a corner. Nested arcs are inserted with increasing left ends, so by Schensted's theorem the longest first row equals the nesting depth. Reverse bumping recovers the matching from the sequence of shapes. Thus $M_n$ counts closed sequences of diagrams with at most $l$ columns.

Adding $l+1-i$ to the length of column $i$ turns these into closed walks of $2n$ unit steps in $x_1>\dots>x_l>0$, starting at $(l,\dots,1)$. Enumeration of all matchings for $n=1,\dots,5$ and $l=1,2,3$ agrees with the walk counts.

The exponential generating function of free walks with displacement $k$ is the coefficient of $\zeta^k$ in $e^{2t(\zeta+1/\zeta)}$, namely $I_k(4t)$. Reflection at zero subtracts $I_{i+j}$. Exchanging path tails at a first collision cancels the colliding walks, since one coordinate moves at a time and cannot jump over another. Therefore

$$P(h\le l)=e^{-2t^2}\det[I_{i-j}(4t)-I_{i+j}(4t)]_{i,j=1}^l. \tag{4}$$

**To an infinite determinant.** For indices from 1 upward let $T(\phi)_{jk}=\phi_{j-k}$, $H(\phi)_{jk}=\phi_{j+k}$ and $M=T-H$, where $\phi_n$ are Laurent coefficients. Put $a_+=e^{2t\zeta}$, $a_-=e^{2t/\zeta}$ and $f=a_+a_-$. Symbols even under $\zeta\to1/\zeta$ act by convolution on odd sequences, so $M(f)^{-1}=M(f^{-1})$. Since $(a_-)_{i-j}=0$ for $j<i$, the sum over $j\ge1$ in $T(a_-)M(a_+)$ can run over all $j$, which gives $M(f)=T(a_-)M(a_+)$. Likewise $M(f^{-1})=T(a_-^{-1})M(a_+^{-1})$.

Let $P_l$ project on the first $l$ indices and $Q_l=1-P_l$. The matrices $T(a_+^{-1})$ and $T(a_-^{-1})$ are lower and upper triangular with unit diagonal, so

$$\det P_lM(f)P_l=\det P_lKP_l,\qquad K=T(a_+^{-1})M(f)T(a_-^{-1}).$$

Jacobi's complementary-minor identity gives $\det P_lKP_l=\det K\,\det Q_lK^{-1}Q_l$, with

$$K^{-1}=T(a_-)M(f^{-1})T(a_+)=M(a_+^{-1})T(a_+)=1-H(a_+^{-1})T(a_+).$$

The $(i,k)$ element of the last product is $\sum_{n\ge0}(a_+^{-1})_{i+k+n}(a_+)_n$. This is the coefficient of $\zeta^{i+k}$ in $e^{-2t(\zeta-1/\zeta)}$, or $(-1)^{i+k}J_{i+k}(4t)$. Conjugation with alternating signs removes the sign. As $l\to\infty$ both $P(h\le l)$ and $\det Q_lK^{-1}Q_l$ tend to 1, so $\det K=e^{2t^2}$. Shifting the indices by $l+1$,

$$P(h\le l)=\det[\delta_{jk}-J_{2l+2+j+k}(4t)]_{j,k\ge0}. \tag{5}$$

## Where the bias comes from

Now $4t=2\tau^3$. Set $z=2\tau^3$, $\nu=z+\tau y$ and $J_\nu(z)=\varphi(y,\tau)/\tau$. I use a formal expansion $\varphi=\mathrm{Ai}+\tau^{-2}\varphi_1+\dots$; uniform remainder bounds are not proved here. The recurrence $J_{\nu+1}+J_{\nu-1}=(2\nu/z)J_\nu$ becomes

$$\varphi''+\frac{\varphi''''}{12\tau^2}+\dots=y\varphi.$$

Its decaying leading solution is Ai, with unit amplitude because $\sum_\nu J_\nu(z)=1$ and $\int\mathrm{Ai}\,dy=1$. The order $\tau^{-2}$, differentiated once, reads

$$\varphi_1'''=\varphi_1+y\varphi_1'-\tfrac1{12}\mathrm{Ai}^{(5)}.$$

The other recurrence, $J_{\nu-1}-J_{\nu+1}=2\partial_zJ_\nu$, fixes the multiple of Ai that could still be added. At fixed $\nu$, $d\tau/dz=1/(6\tau^2)$ and $dy/dz=-1/\tau-y/(6\tau^3)$. After the $\varphi'$ terms cancel,

$$\varphi'''+\frac{\varphi^{(5)}}{20\tau^2}+\dots=\varphi+y\varphi'-\tau\partial_\tau\varphi.$$

Since $-\tau\partial_\tau(\tau^{-2}\varphi_1)=2\tau^{-2}\varphi_1$, its order $\tau^{-2}$ is $\varphi_1'''+\mathrm{Ai}^{(5)}/20=3\varphi_1+y\varphi_1'$. Eliminating $\varphi_1'''$ gives

$$\varphi_1=-\tfrac1{60}\mathrm{Ai}^{(5)}(y)=-\tfrac1{60}\left[4y\,\mathrm{Ai}(y)+y^2\mathrm{Ai}'(y)\right].$$

The omitted part of $J_\nu$ should scale as $\tau^{-5}$. For $|y|\le4$ its largest value falls by a factor of 32.53 when $\tau$ goes from 5 to 10, against $2^5=32$.

Let $u_j=(j+\tfrac12)/\tau$ and $s=(2l+1-4t)/\tau$. Then $2l+2+j+k=4t+\tau(s+u_j+u_k)$, and (5) is a midpoint discretization, with step $1/\tau$, of

$$F(s)=\det(1-B_s),\qquad B_s(u,v)=\mathrm{Ai}(s+u+v),\quad u,v>0.$$

This is the Tracy-Widom law of the Gaussian orthogonal ensemble, with mean $m$. For step $\eta$, a cell integral is $\eta w+\eta^3w''/24+\dots$, so the midpoint sum of a decaying function $w$ on $(0,\infty)$ is $\int w\,du+(\eta^2/24)w'(0)$. Apply this to each integration variable in $\log\det(1-B)=-\sum_n\mathrm{tr}B^n/n$. The $n$ equal contributions cancel the factor $1/n$. With $R=B(1-B)^{-1}$ and $\Phi(u,v)=\varphi_1(s+u+v)$,

$$P=F+\tau^{-2}G,\quad G=-F\left\{\mathrm{tr}[(1-B)^{-1}\Phi]+\frac1{24}\left.\frac{d}{du}R(u,u)\right|_{u=0}\right\},$$

up to order $\tau^{-4}$.

Finally $H=\sum_{l\ge0}[1-P(h\le l)]$. With $x=l+\tfrac12$ this is again a midpoint sum, now with $dx=\tau\,ds/2$. Its end corrections are smaller than any power of $1/\tau$, because both tails of $P$ are flat. Using $\int_{-L}^{\infty}(1-F)ds=L+m$ with $L=4t/\tau$ gives (3), where

$$c=-\tfrac12\int G\,ds=0.0255292.$$

There is no constant term. The mean heights computed from (5) give $c=0.025529$ independently. Numerically $c$ also equals $\langle s^2\rangle/120$, with $\langle s^2\rangle=3.063504$. I leave this closed form as a numerical observation.

In powers of $t$, $H=2t+3at^{1/3}+Bt^{-1/3}+O(t^{-1})$, with $a=m/(3\cdot2^{2/3})=-0.253356$ and $B=c/2^{1/3}=0.020263$. The negative $a$ means that the film speeds up toward its asymptotic velocity.

## Algorithm and bias test

The velocity need not be known to test the bias. If $\hat v(T)=v_\infty+bT^{-\kappa}$, then

$$\kappa=\log_q\frac{\hat v(T)-\hat v(qT)}{\hat v(qT)-\hat v(q^2T)}.$$

If $\kappa$ settles near $4/3$, one Richardson step removes the leading bias:

$$\hat w(T)=\frac{q^{4/3}\hat v(qT)-\hat v(T)}{q^{4/3}-1}.$$

```
input: mean heights H at T, qT, ..., q^4 T; their errors
r = q^(1/3)
for S in T, qT, q^2 T:
    D1 = H(qS) - H(S);  D2 = H(q^2 S) - H(qS)
    v(S) = (D2 - r*D1) / (S*(q-1)*(q-r))
e1 = v(T) - v(qT);  e2 = v(qT) - v(q^2 T)
if e1 or e2 is within its error:
    report v(q^2 T), "bias unresolved"
else if e1*e2 <= 0:
    report v(q^2 T), "competing corrections"
else:
    kappa = log(e1/e2) / log(q)
    if kappa is near 4/3 and stable as T grows:
        report (q^(4/3)*v(q^2 T) - v(qT)) / (q^(4/3)-1)
    else: report v(q^2 T), kappa, "use later records"
```

For $q=2$, $g(-1/3)=0.12996$, and the predicted bias is $0.020263\times0.12996\,T^{-4/3}=0.002633\,T^{-4/3}$. With mean heights from (5):

| $T$ | bias of $\hat v$ | leading law |
|---|---|---|
| 4 | $4.705\times10^{-4}$ | $4.147\times10^{-4}$ |
| 16 | $6.864\times10^{-5}$ | $6.531\times10^{-5}$ |
| 128 | $4.133\times10^{-6}$ | $4.082\times10^{-6}$ |

Relative to the leading law, the excess is 5.1% at $T=16$ and 1.2% at $T=128$. This fits the factor $8^{2/3}=4$ expected if the next bias is of order $T^{-2}$. Such a term of the same sign raises $\kappa$ above $4/3$: starting at $T=4$, 16 and 64, the test gives 1.4170, 1.3663 and 1.3464. Richardson extrapolation from $T=16$ and 32 leaves $-8.3\times10^{-7}$, compared with $2.674\times10^{-5}$ for $\hat v(32)$ alone. The Richardson value uses the records at $t=16$, 32, 64 and 128: one earlier record than $\hat v(32)$, or one later record than $\hat v(16)$.

## Cost and stability

Formula (1) costs a few operations. The expense lies in the mean heights. To evaluate (5), the levels with $-13\lesssim s\lesssim14$ suffice in double precision: lower levels contribute 1 each to $H$, higher ones nothing. That is about $13.5\tau$ determinants of size up to about $27\tau$, so dense elimination costs $O(\tau^4)=O(t^{4/3})$.

If the three heights have independent errors $\sigma$, the error of $\hat v$ is

$$\sigma_{\hat v}=\frac{\sigma\sqrt{1+(1+r)^2+r^2}}{T(q-1)(q-r)}\approx3.75\,\frac\sigma T\quad(q=2).$$

For $q\to1$ at fixed $T$ the denominator vanishes as $(q-1)^2$, while $g(-1/3)$ rises to $1/3$. Closely spaced records are thus worse in both noise and bias. Heights from one run are correlated, so their error should be found by applying (1) to each run.

A simulation of 6000 independent columns, recorded at $t=2,4,8$, gives mean heights $3.036\pm0.013$, $6.783\pm0.016$ and $14.503\pm0.021$. The values from (5) are 3.059, 6.807 and 14.490, at most 1.9 standard errors away. The scatter of $\hat v$ per column is 1.643, while its bias at $T=2$ is $1.279\times10^{-3}$. Noise equals bias for $(1.643/0.001279)^2\approx1.65\times10^6$ columns.

Height fluctuations grow as $t^{1/3}$, so the scatter of $\hat v$ falls as $T^{-2/3}$, and the number of columns needed to see the bias grows as $T^{4/3}$. The exponent test needs more columns still, because it must resolve the differences e1 and e2, which are smaller than the biases themselves. Until they are resolved the test is inconclusive and Richardson extrapolation mainly amplifies noise. Columns of one film are independent if they lie at least $2Vt$ apart, because their cones are then disjoint.

## Worked example

Take a layer height of 0.25 nm, $V=10$ nm/s and $I=0.002$ per nm per s. Then $t_0=\sqrt{2/0.02}=10$ s and $v_\infty=2\times0.25/10=0.05$ nm/s, or 180 nm/h. Records at 160, 320 and 640 s correspond to $T=16$, with mean heights 30.092891, 61.593366 and 124.964817 layers. Hence $D_1=31.500475$, $D_2=63.371451$, and

$$\hat v=\frac{63.371451-1.259921\times31.500475}{16\times0.740079}=2.00007.$$

The relative bias is $+3.4\times10^{-5}$. The last secant rate, 0.04951 nm/s, is 0.98% below the asymptotic velocity, so most of the finite-time error is in the $t^{-2/3}$ term.

## Failure modes

**Clock error.** Suppose growth started $\delta$ before the clock. The record labelled $t$ is then $H(t+\delta)$, which adds $2\delta+a\delta t^{-2/3}$ to first order. The constant cancels in (1), and the rest shifts $\hat v$ by $a\delta\,g(-2/3)T^{-5/3}$. For $\delta=0.1$ (1 s), $T=16$ and $g(-2/3)=0.31498$ this is $-7.86\times10^{-5}$; the computed shift is $-7.89\times10^{-5}$. It nearly cancels the intrinsic bias here and leaves a relative error of $-5.1\times10^{-6}$. That small error is a coincidence of $\delta$ and $T$. The two powers differ, and such competition can spoil the exponent test.

**Using $H/t$ as the rate.** Extrapolating $H/t$ from $T'$ and $qT'$ turns a constant $C$ in $H$ into the bias

$$\frac{C}{T'}\,\frac{q^{-1/3}-1}{q^{2/3}-1}.$$

With $C=2\delta=0.2$, $T'=32$ and $q=2$ this is $-2.20\times10^{-3}$, against a computed shift of $-2.13\times10^{-3}$. From the same two latest records, the relative bias is $-6.4\times10^{-5}$ with a correct clock and $-1.13\times10^{-3}$ with the late one. In flat PNG the method works with a correct clock because (3) has no constant; another model or a rough start may supply one.

**Finite length and other regimes.** The central column is free of end effects up to time $t$ if the film is at least $2Vt$ long, here 12.8 µm. Beyond that the derivation does not apply. It also fails before the KPZ regime is reached. A stable $\kappa$ supports the fit but does not prove the growth class.

**Real films.** A rate of 0.05 nm/s is in the rough range of slow vapour deposition, but the geometry is not typical: a one-dimensional film means a strip some 5 nm wide and over 12 µm long. A step crosses that width in $0.05\,t_0$, a delay the model neglects and whose effect on the velocity is not computed here. A nucleus 0.25 nm wide adds coverage directly at $0.002\times0.25=5\times10^{-4}$ layers per second, compared with 0.2 for growth. This 0.25% is a size estimate, about 70 times the extrapolation bias. The most serious assumption is a constant $V$, independent of how many steps compete for atoms. If every deposited atom stays and is incorporated without voids, the flux fixes the mean rate. The 0.98% transient is then absent, and there is no $t^{-2/3}$ law to extrapolate. The scheme needs growth whose rate depends on the surface shape, for example through re-evaporation between steps. The remaining figures are in the numerical output.

## Calculated quantities

```
GOE mean m = -1.206534, second moment = 3.063504 (no unit)
c from trace formula = 0.0255292, second moment/120 = 0.0255292
c from exact mean heights = 0.025529
rate coefficient a = -0.253356, B = 0.020263 (layers, t0 units)
bias factor g(-1/3) = 0.12996, g(-2/3) = 0.31498
Bessel error ratio on doubling tau = 32.53 (2^5 = 32)
T [t0], H(T) [layers], intercept [layers/t0], its bias, leading-law bias
    1     1.262061 2.00373655 +3.737e-03 +2.633e-03
    2     3.059322 2.00127900 +1.279e-03 +1.045e-03
    4     6.806652 2.00047052 +4.705e-04 +4.147e-04
    8    14.490201 2.00017813 +1.781e-04 +1.646e-04
   16    30.092891 2.00006864 +6.864e-05 +6.531e-05
   32    61.593366 2.00002674 +2.674e-05 +2.592e-05
   64   124.964817 2.00001049 +1.049e-05 +1.029e-05
  128   252.173528 2.00000413 +4.133e-06 +4.082e-06
  256   507.177063 2.00000163 +1.633e-06 +1.620e-06
bias exponent from T = 4, 8, 16 t0: 1.4170
bias exponent from T = 16, 32, 64 t0: 1.3663
bias exponent from T = 64, 128, 256 t0: 1.3464
Richardson value from T = 16, 32 t0: bias -8.260e-07 layers/t0
Richardson value from T = 64, 128 t0: bias -4.999e-08 layers/t0
Richardson value from T = 128, 256 t0: bias -1.240e-08 layers/t0
simulated H(2 t0) = 3.0358 +- 0.0126, exact 3.0593 layers
simulated H(4 t0) = 6.7830 +- 0.0161, exact 6.8067 layers
simulated H(8 t0) = 14.5032 +- 0.0206, exact 14.4902 layers
simulation: 6000 independent columns
scatter of intercept per column, T = 2 t0: 1.6433 layers/t0
columns at which noise equals bias, T = 2 t0: 1.65e+06
layer 0.25 nm, step speed 10.0 nm/s, nucleation 0.002 /(nm s)
t0 = 10.000 s, length V t0 = 100.0 nm
record times = 160, 320, 640 s
mean thickness at records = 7.52322, 15.39834, 31.24120 nm
true velocity = 0.050000 nm/s = 180.00 nm/h
last secant rate = 0.0495089 nm/s, relative error -9.821e-03
extrapolated velocity = 0.05000172 nm/s, relative bias +3.432e-05
clock late by 1.00 s: intercept relative bias -5.116e-06
  shift of intercept -7.887e-05, predicted -7.855e-05 layers/t0
H/t extrapolation: relative bias on time -6.364e-05, late -1.128e-03
  shift of H/t value -2.128e-03, predicted -2.195e-03 layers/t0
strip length needed by light cone = 12.80 um
neglected nucleus width 0.25 nm: direct relative gain about 2.50e-03
neglected strip crossing, width 5.0 nm: crossing time/t0 = 0.050
```
